# Mean-Square Field in One Phase from the Derivative of Effective Permittivity: verification in Python

```python
"""
Result under test: in a linear composite without free charge,
    f_i <E^2>_i = E0^2 * d(eps_eff)/d(eps_i)   (real permittivities),
where f_i is the volume fraction of phase i, <>_i the average over that phase,
E0 the mean field and eps_eff the effective relative permittivity, defined by
plate charge per area = eps0 * eps_eff * E0.  For complex permittivities the
derivative gives the unconjugated average <E.E>_i.
Series laminate: layers 1 (SiO2) and 2 (HfO2), thicknesses d1, d2.
Material inputs are rough typical values.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

q, m_e, hbar, h_planck = const.e, const.m_e, const.hbar, const.h
eps0 = const.epsilon_0
MV_CM = 1e8          # V/m in one MV/cm
NM = 1e-9


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- symbolic laminate: boundary conditions against derivative ----------
e1, e2, f1s, E0s = sp.symbols("e1 e2 f1 E0", positive=True)
F1, F2 = sp.symbols("F1 F2")
sol = sp.solve([e1*F1 - e2*F2, f1s*F1 + (1 - f1s)*F2 - E0s], [F1, F2], dict=True)[0]
eff_sym = sp.simplify(e1*sol[F1]/E0s)
assert sp.simplify(sp.diff(eff_sym, e1)*E0s**2 - f1s*sol[F1]**2) == 0
assert sp.simplify(sp.diff(eff_sym, e2)*E0s**2 - (1 - f1s)*sol[F2]**2) == 0
assert sp.simplify(1/eff_sym - f1s/e1 - (1 - f1s)/e2) == 0


# ---------- finite-element capacitor cell, unit size, unit voltage ----------
def solve_cell(eps_map):
    """Return eps_eff from plate charge and E at 4 Gauss points per element."""
    n = eps_map.shape[0]
    j, i = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
    base = (j*(n + 1) + i).ravel()
    corners = np.stack([base, base + 1, base + n + 2, base + n + 1], axis=1)
    local = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                      [-2, -1, 4, -1], [-1, -2, -1, 4]])/6.0
    rows = np.repeat(corners, 4, axis=1).ravel()
    cols = np.tile(corners, (1, 4)).ravel()
    vals = (eps_map.ravel()[:, None, None]*local).ravel()
    size = (n + 1)**2
    K = coo_matrix((vals, (rows, cols)), shape=(size, size)).tocsr()
    phi = np.zeros(size, dtype=eps_map.dtype)
    phi[:n + 1] = 1.0
    free = np.arange(n + 1, size - n - 1)
    load = -(K @ phi)[free]
    phi[free] = spsolve(K[free][:, free].tocsc(), load)
    eps_eff = (K @ phi)[:n + 1].sum()
    p = phi.reshape(n + 1, n + 1)
    p0, p1, p2, p3 = p[:-1, :-1], p[:-1, 1:], p[1:, 1:], p[1:, :-1]
    g = 0.5/np.sqrt(3)
    field = []
    for s in (0.5 - g, 0.5 + g):
        for t in (0.5 - g, 0.5 + g):
            ex = -n*((1 - t)*(p1 - p0) + t*(p2 - p3))
            ey = -n*((1 - s)*(p3 - p0) + s*(p2 - p1))
            field.append([ex, ey])
    return eps_eff, np.array(field)


def phase_mean(density, mask):
    return density.mean(axis=0)[mask].mean()


def derivative(mask, ea, eb, which):
    """Central difference of eps_eff; mask marks phase 2."""
    step = 1e-3*abs(ea if which == 1 else eb)
    out = []
    for sign in (1, -1):
        a = ea + sign*step*(which == 1)
        b = eb + sign*step*(which == 2)
        out.append(solve_cell(np.where(mask, b, a))[0])
    return (out[0] - out[1])/(2*step)


def square_mask(n):
    mask = np.zeros((n, n), dtype=bool)
    mask[n//4:3*n//4, n//4:3*n//4] = True
    return mask


eps1, eps2 = 3.9, 20.0
ms_by_mesh = []
for n in (40, 80):
    mask = square_mask(n)
    eff_inc, E_inc = solve_cell(np.where(mask, eps2, eps1))
    ms_by_mesh.append(phase_mean((E_inc**2).sum(axis=1), mask))
    if n == 40:
        f_inc = mask.mean()
        sq = (E_inc**2).sum(axis=1)
        ms2, ms1 = phase_mean(sq, mask), phase_mean(sq, ~mask)
        der2 = derivative(mask, eps1, eps2, 2)
        der1 = derivative(mask, eps1, eps2, 1)
        assert abs(der2/(f_inc*ms2) - 1) < 1e-5
        assert abs(der1/((1 - f_inc)*ms1) - 1) < 1e-5
        assert abs((eps1*der1 + eps2*der2)/eff_inc - 1) < 1e-5
        mean_y = phase_mean(E_inc[:, 1], mask)
        mean_x = phase_mean(E_inc[:, 0], mask)
        spread = ms2/(mean_x**2 + mean_y**2)
        assert spread > 1.001
        # field change when eps2 rises by 1 percent: phase parts cancel
        E_new = solve_cell(np.where(mask, 1.01*eps2, eps1))[1]
        cross = 2*(E_inc*(E_new - E_inc)).sum(axis=1)
        cross2 = f_inc*eps2*phase_mean(cross, mask)
        cross1 = (1 - f_inc)*eps1*phase_mean(cross, ~mask)
        assert abs(cross2) > 1e-4 and abs(cross1 + cross2) < 1e-8*eff_inc
        eff_40 = eff_inc
        # strongly lossy inclusion
        lossy = 20.0 - 20.0j
        Ec = solve_cell(np.where(mask, lossy, eps1 + 0j))[1]
        EE = f_inc*phase_mean((Ec*Ec).sum(axis=1), mask)
        EabsE = f_inc*phase_mean((abs(Ec)**2).sum(axis=1), mask)
        derc = derivative(mask, eps1 + 0j, lossy, 2)
        assert abs(derc - EE) < 1e-5*abs(EE)
        assert abs(derc - EabsE) > 0.01*EabsE
mesh_shift = ms_by_mesh[1]/ms_by_mesh[0] - 1
assert abs(mesh_shift) < 0.03

# ---------- worked laminate ----------
d1, d2, volt = 4*NM, 8*NM, 3.0


def layer_fields(sheet=0.0, t1=d1, t2=d2):
    """Layer fields from voltage sum and jump of displacement."""
    matrix = np.array([[t1, t2], [-eps1, eps2]])
    return np.linalg.solve(matrix, [volt, sheet/eps0])


E0 = volt/(d1 + d2)
f1 = d1/(d1 + d2)
f2 = 1 - f1
E1, E2 = layer_fields()
eps_eff = 1/(f1/eps1 + f2/eps2)
D = eps0*eps1*E1
lam1 = f1*eps_eff**2/eps1**2
lam2 = f2*eps_eff**2/eps2**2
rms1, rms2 = E0*np.sqrt(lam1/f1), E0*np.sqrt(lam2/f2)
assert abs(D/(eps0*E0)/eps_eff - 1) < 1e-12
assert abs(rms1/E1 - 1) < 1e-12 and abs(rms2/E2 - 1) < 1e-12
lam_mask = np.zeros((24, 24), dtype=bool)
lam_mask[8:, :] = True
eff_fem, E_fem = solve_cell(np.where(lam_mask, eps2, eps1))
assert abs(eff_fem/eps_eff - 1) < 1e-9
assert abs(derivative(lam_mask, eps1, eps2, 1)/lam1 - 1) < 1e-5
assert abs(derivative(lam_mask, eps1, eps2, 2)/lam2 - 1) < 1e-5
ms_fem1 = phase_mean((E_fem**2).sum(axis=1), ~lam_mask)
assert abs(ms_fem1/(E1/E0)**2 - 1) < 1e-9

# ---------- neglected effects ----------
break1, break2 = 10*MV_CM, 4*MV_CM            # rough breakdown fields
assert E1 < break1 and E2 < break2
sigma2 = 1e-12                               # S/m, rough HfO2 leakage
tau = eps0*(eps1*d2 + eps2*d1)/(sigma2*d1)
run = solve_ivp(lambda t, s: [-sigma2*layer_fields(s[0])[1]], (0, tau), [0.0],
                rtol=1e-9, atol=1e-14)
assert abs(layer_fields(run.y[0, -1])[1]/(E2/np.e) - 1) < 1e-5
late = solve_ivp(lambda t, s: [-sigma2*layer_fields(s[0])[1]], (0, 15*tau),
                 [0.0], rtol=1e-9, atol=1e-14)
E1_late = layer_fields(late.y[0, -1])[0]
assert abs(E1_late*d1/volt - 1) < 1e-4


def tunnel_current(thick, fields, barriers, masses):
    """Zero-temperature WKB current density, A/m^2; barriers in eV."""
    w = np.linspace(0, 2, 801)               # eV below the Fermi level
    action, drop = np.zeros_like(w), 0.0
    for t, F, b, m in zip(thick, fields, barriers, masses):
        dx = t/2000
        x = (np.arange(2000) + 0.5)*dx
        u = np.clip(b - drop - F*x[:, None] + w, 0, None)
        action += np.sqrt(2*m*m_e*q*u).sum(axis=0)*dx/hbar
        drop += F*t
    supply = q**3*m_e/(2*np.pi**2*hbar**3)
    return supply*trapezoid(w*np.exp(-2*action), w)


bar1, bar2, mass1, mass2 = 3.7, 2.2, 0.42, 0.2
J_tun = tunnel_current([d1, d2], [E1, E2], [bar1, bar2], [mass1, mass2])
J_thick = tunnel_current([20*NM], [E1], [bar1], [mass1])
J_fn = (q**2*E1**2/(8*np.pi*h_planck*bar1*mass1)
        * np.exp(-4*np.sqrt(2*mass1*m_e*q)*bar1**1.5/(3*hbar*E1)))
assert abs(J_thick/J_fn - 1) < 0.06          # closed form drops curvature terms
J_leak = sigma2*E2

sheet_number = 1e16                          # m^-2, rough fixed charge
E1_s, E2_s = layer_fields(q*sheet_number)
ms_error1 = (E1_s/E1)**2 - 1
ms_error2 = (E2_s/E2)**2 - 1
assert abs(ms_error1) > 0.01
screen = 0.05*NM                             # rough metal screening length
series = d1/eps1 + d2/eps2
screen_loss = 2*screen/(series + 2*screen)
rough = 0.2*NM
E1_thin = layer_fields(0.0, d1 - rough, d2 + rough)[0]
nonlin = 0.1*NM**2                           # (m/V)^2, rough quadratic coefficient
eps2_nonlin = nonlin*E2**2
eps2_heat = 150e-6*60                        # rough 150 ppm/K over 60 K
eff_heat = lam2*eps2*eps2_heat/eps_eff
eff_heat_full = 1/(f1/eps1 + f2/(eps2*(1 + eps2_heat)))/eps_eff - 1
assert abs(eff_heat/eff_heat_full - 1) < 0.02

# ---------- output ----------
print("Square inclusion, side half the cell, E0 = 1, 40x40 mesh")
show("eps_eff from plate charge", eff_40)
show("d eps_eff/d eps2, difference", der2, "", ".6f")
show("f2 <E^2>_2, quadrature", f_inc*ms2, "", ".6f")
show("d eps_eff/d eps1, difference", der1, "", ".6f")
show("f1 <E^2>_1, quadrature", (1 - f_inc)*ms1, "", ".6f")
show("<E^2>_2 / |<E>_2|^2", spread)
show("<E^2>_2 shift, 40 to 80 mesh", 100*mesh_shift, "%", ".3f")
show("cross term, phase 1, eps2 +1%", cross1, "", ".6f")
show("cross term, phase 2, eps2 +1%", cross2, "", ".6f")
print(f"lossy eps2 = {lossy:.1f}: derivative {derc:.5f}")
print(f"lossy f2<E.E>_2 {EE:.5f}, f2<|E|^2>_2 {EabsE:.5f}")
print("Laminate SiO2 (1) / HfO2 (2)")
print(f"d1, d2: {d1/NM:.1f}, {d2/NM:.1f} nm; voltage {volt:.1f} V")
print(f"eps1, eps2: {eps1:.1f}, {eps2:.1f}; f1, f2: {f1:.4f}, {f2:.4f}")
show("mean field E0", E0/MV_CM, "MV/cm")
show("eps_eff", eps_eff)
show("d eps_eff/d eps1", lam1)
show("d eps_eff/d eps2", lam2)
print(f"rms fields from derivative: {rms1/MV_CM:.4f}, {rms2/MV_CM:.4f} MV/cm")
print(f"fields from boundary cond.: {E1/MV_CM:.4f}, {E2/MV_CM:.4f} MV/cm")
print(f"mean squares: {(E1/MV_CM)**2:.3f}, {(E2/MV_CM)**2:.3f} (MV/cm)^2")
show("displacement", D*100, "uC/cm2")
print(f"energy shares: {eps1*lam1/eps_eff:.4f}, {eps2*lam2/eps_eff:.4f}")
print("Neglected effects (rough inputs)")
print(f"breakdown fields: {break1/MV_CM:.0f}, {break2/MV_CM:.0f} MV/cm")
print(f"field/breakdown: {E1/break1:.2f}, {E2/break2:.2f}")
print(f"barriers {bar1}, {bar2} eV; masses {mass1}, {mass2} m_e")
show("tunnel current, SiO2 side", J_tun*1e-4, "A/cm2", ".1e")
show("time displacement/tunnel current", D/J_tun, "s", ".1e")
show("thick-oxide WKB / Fowler-Nordheim", J_thick/J_fn, "", ".3f")
show("HfO2 conductivity", sigma2/100, "S/cm", ".1e")
show("HfO2 leakage current", J_leak*1e-4, "A/cm2", ".1e")
show("interface charging time", tau, "s", ".0f")
show("late SiO2 field", E1_late/MV_CM, "MV/cm", ".2f")
show("fixed interface charge", sheet_number*1e-4, "per cm2", ".0e")
print(f"its change of E1^2, E2^2: {100*ms_error1:.1f}, {100*ms_error2:.1f} %")
show("screening length per electrode", screen/NM, "nm", ".2f")
show("field lost to electrode screening", 100*screen_loss, "%", ".1f")
show("SiO2 thinning by roughness", rough/NM, "nm", ".1f")
show("its rise of E1", 100*(E1_thin/E1 - 1), "%", ".1f")
show("quadratic coefficient of eps2", nonlin/NM**2, "nm2/V2", ".2f")
show("eps2 shift by field", 100*eps2_nonlin, "%", ".2f")
show("eps2 shift, 60 K at 150 ppm/K", 100*eps2_heat, "%", ".2f")
show("resulting eps_eff shift, identity", 100*eff_heat, "%", ".3f")
show("resulting eps_eff shift, direct", 100*eff_heat_full, "%", ".3f")
print("all assertions hold")
```

Running it gives:

```
Square inclusion, side half the cell, E0 = 1, 40x40 mesh
eps_eff from plate charge: 5.5399
d eps_eff/d eps2, difference: 0.042838
f2 <E^2>_2, quadrature: 0.042838
d eps_eff/d eps1, difference: 1.200801
f1 <E^2>_1, quadrature: 1.200801
<E^2>_2 / |<E>_2|^2: 1.0323
<E^2>_2 shift, 40 to 80 mesh: -0.286 %
cross term, phase 1, eps2 +1%: 0.012004
cross term, phase 2, eps2 +1%: -0.012004
lossy eps2 = 20.0-20.0j: derivative 0.00988+0.02673j
lossy f2<E.E>_2 0.00988+0.02673j, f2<|E|^2>_2 0.02864
Laminate SiO2 (1) / HfO2 (2)
d1, d2: 4.0, 8.0 nm; voltage 3.0 V
eps1, eps2: 3.9, 20.0; f1, f2: 0.3333, 0.6667
mean field E0: 2.5000 MV/cm
eps_eff: 8.4173
d eps_eff/d eps1: 1.5527
d eps_eff/d eps2: 0.1181
rms fields from derivative: 5.3957, 1.0522 MV/cm
fields from boundary cond.: 5.3957, 1.0522 MV/cm
mean squares: 29.113, 1.107 (MV/cm)^2
displacement: 1.8632 uC/cm2
energy shares: 0.7194, 0.2806
Neglected effects (rough inputs)
breakdown fields: 10, 4 MV/cm
field/breakdown: 0.54, 0.26
barriers 3.7, 2.2 eV; masses 0.42, 0.2 m_e
tunnel current, SiO2 side: 7.6e-12 A/cm2
time displacement/tunnel current: 2.4e+05 s
thick-oxide WKB / Fowler-Nordheim: 0.983
HfO2 conductivity: 1.0e-14 S/cm
HfO2 leakage current: 1.1e-08 A/cm2
interface charging time: 246 s
late SiO2 field: 7.50 MV/cm
fixed interface charge: 1e+12 per cm2
its change of E1^2, E2^2: -4.8, 12.8 %
screening length per electrode: 0.05 nm
field lost to electrode screening: 6.6 %
SiO2 thinning by roughness: 0.2 nm
its rise of E1: 3.0 %
quadratic coefficient of eps2: 0.10 nm2/V2
eps2 shift by field: 0.11 %
eps2 shift, 60 K at 150 ppm/K: 0.90 %
resulting eps_eff shift, identity: 0.253 %
resulting eps_eff shift, direct: 0.251 %
all assertions hold
```
